# Monte Carlo separation of silicon monoxide on a bond lattice: a numerical check

```python
"""
RESULT UNDER TEST
Silicon atoms on a periodic diamond lattice; every bond is bare (n=0) or holds a
bridging oxygen (n=1). An atom with k oxidised bonds costs penalty[k], with
penalty[0]=penalty[4]=0 and the others positive. At monoxide composition (half of
the bonds oxidised) Metropolis exchange of oxygen separates the lattice, on
cooling, into silicon (k=0) and silica (k=4) with partly oxidised atoms between.

Symbols: L box edge in cubic cells, a cubic lattice constant, N number of Si atoms,
c fraction of atoms with k=1,2,3, T temperature in K, kB in eV/K.
order = largest normalised |Fourier amplitude|^2 of the oxygen pattern over the
waves of the box with indices -1, 0 or 1, not all zero:
about (2/pi)^2 for a sharp half-and-half slab, near 0 if mixed.
Energies in eV, lengths in angstrom.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import comb, gammaln
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

kB = const.k / const.e
penalty = np.array([0.0, 0.50, 0.50, 0.25, 0.0])   # rough typical values
a = 5.43                                           # rough, silicon
T_anneal = 1200.0
rng = np.random.default_rng(20)


class Lattice:
    """Diamond lattice; coordinates in units of a/4; bond index = 4*atomA + direction."""

    def __init__(self, L):
        self.L = L
        base = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
        cells = 4 * np.array(list(itertools.product(range(L), repeat=3)))
        A = (cells[:, None, :] + base[None]).reshape(-1, 3)
        step = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
        self.nA = len(A)
        self.N = 2 * self.nA
        where = {tuple((r + 1) % (4 * L)): self.nA + i for i, r in enumerate(A)}
        ends = (A[:, None, :] + step[None]) % (4 * L)
        self.nb = np.array([[where[tuple(r)] for r in row] for row in ends])
        self.mid = (A[:, None, :] + 0.5 * step[None]).reshape(-1, 3)
        self.inv = np.zeros((self.nA, 4), int)     # A neighbour of each B atom
        for d in range(4):
            self.inv[self.nb[:, d] - self.nA, d] = np.arange(self.nA)
        waves = [w for w in itertools.product((-1, 0, 1), repeat=3) if w > (0, 0, 0)]
        self.phase = np.exp(2j * np.pi * np.array(waves) @ self.mid.T / (4 * L))

    def counts(self, n):
        k = np.zeros(self.N, int)
        k[:self.nA] = n.reshape(-1, 4).sum(axis=1)
        np.add.at(k, self.nb.ravel(), n)
        return k

    def order(self, n):
        amp = np.abs(self.phase @ (n - 0.5)) ** 2
        return amp.max() / (0.5 * len(n)) ** 2

    def random_half(self):
        n = np.zeros(2 * self.N, int)
        n[rng.permutation(2 * self.N)[:self.N]] = 1
        return n

    def slab001(self):
        return (self.mid[:, 2] % (4 * self.L) < 2 * self.L).astype(int)


def exchange(lat, n, k, pen, beta):
    """Simultaneous Metropolis exchanges on bond pairs that share no atom."""
    atoms = np.arange(lat.nA)
    d = rng.integers(0, 4, lat.nA)
    b = lat.nb[atoms, d]
    owner = np.full(lat.N, -1)
    owner[b] = atoms
    keep = rng.permutation(np.flatnonzero(owner[b] == atoms))
    m = len(keep) // 2
    p, q = keep[:m], keep[m:2 * m]
    s = n[4 * q + d[q]] - n[4 * p + d[p]]
    sel = np.flatnonzero(s)
    p, q, s = p[sel], q[sel], s[sel]
    bp, bq = b[p], b[q]
    dE = (pen[k[p] + s] - pen[k[p]] + pen[k[bp] + s] - pen[k[bp]]
          + pen[k[q] - s] - pen[k[q]] + pen[k[bq] - s] - pen[k[bq]])
    s = s * (rng.random(len(s)) < np.exp(-beta * np.maximum(dE, 0.0)))
    n[4 * p + d[p]] += s
    n[4 * q + d[q]] -= s
    k[p] += s
    k[bp] += s
    k[q] -= s
    k[bq] -= s


def run(lat, n, k, pen, T, steps, skip):
    """Means after skip steps: energy per Si, fractions of k=0..4, order."""
    e, h, o = [], [], []
    for t in range(steps):
        exchange(lat, n, k, pen, 1 / (kB * T))
        if t >= skip and t % 10 == 0:
            frac = np.bincount(k, minlength=5) / lat.N
            e.append(frac @ pen)
            h.append(frac)
            o.append(lat.order(n))
    return np.mean(e), np.mean(h, axis=0), np.mean(o)


# ---- exact enumeration of the 8-atom, 16-bond cell --------------------------------
cell = Lattice(1)
occ = (np.arange(2 ** 16)[:, None] >> np.arange(16)) & 1
inc = np.zeros((16, 8), int)
for atom in range(4):
    for d in range(4):
        inc[4 * atom + d, atom] = 1
        inc[4 * atom + d, cell.nb[atom, d]] = 1
k_all = occ @ inc
E_all = penalty[k_all].sum(axis=1)
zero_states = np.flatnonzero(E_all < 1e-12)
assert list(zero_states) == [0, 2 ** 16 - 1]       # only pure silicon, pure silica
half = occ.sum(axis=1) == 8
shifted = penalty + 0.3 + 0.7 * np.arange(5)
shift = shifted[k_all[half]].sum(axis=1) - E_all[half]
assert np.ptp(shift) < 1e-10                       # linear terms do not matter

T_enum = 4000.0
boltz = np.exp(-E_all[half] / (kB * T_enum))
E_exact = boltz @ E_all[half] / boltz.sum()
n = cell.random_half()
k = cell.counts(n)
trace = []
for t in range(31000):
    exchange(cell, n, k, penalty, 1 / (kB * T_enum))
    if t >= 1000:
        trace.append(penalty[k].sum())
blocks = np.array(trace).reshape(30, -1).mean(axis=1)
E_mc, E_err = blocks.mean(), blocks.std(ddof=1) / np.sqrt(30)
assert E_err < 0.03 * E_exact
assert abs(E_mc - E_exact) < 5 * E_err             # statistical tolerance

# ---- trial slabs and interface energies -------------------------------------------
big, small = Lattice(6), Lattice(4)
L, N = big.L, big.N
slab = big.slab001()
assert slab.sum() == N
E_slab = penalty[big.counts(slab)].sum()
gamma001 = E_slab / (2 * (L * a) ** 2)
assert abs(gamma001 - 2 * penalty[2] / a ** 2) < 1e-12
height = (big.mid.sum(axis=1) + 1) % (4 * L)
slab111 = (height < 4 * (L // 2 - 1) + 1).astype(int)
E_111 = penalty[big.counts(slab111)].sum()
gamma111 = E_111 / (2 * np.sqrt(3) * (L * a) ** 2)
assert abs(gamma111 - 4 * penalty[3] / (np.sqrt(3) * a ** 2)) < 1e-12
to_SI = const.e / const.angstrom ** 2

# ---- tree (Bethe) approximation ---------------------------------------------------
c3, c4 = comb(3, np.arange(4)), comb(4, np.arange(5))


def weights(T, pen):
    return np.exp(-pen / (kB * T))


def f_tree(x, w):
    xs = x ** np.arange(4)
    return (c3 * xs) @ w[1:] / ((c3 * xs) @ w[:4])


def site_probs(x, w):
    P = c4 * x ** np.arange(5) * w
    return P / P.sum()


def x_at(fill, T, pen):
    w = weights(T, pen)
    g = lambda y: site_probs(np.exp(y), w) @ np.arange(5) / 4 - fill
    return np.exp(brentq(g, -12, 12, xtol=1e-13))


def slope(T, pen):
    x, w, j = x_at(0.5, T, pen), weights(T, pen), np.arange(4)
    up, down = c3 * x ** j * w[1:], c3 * x ** j * w[:4]
    return up @ j / up.sum() - down @ j / down.sum()


def mu_tree(fill, T):
    x = x_at(fill, T, penalty)
    return kB * T * np.log(x / f_tree(x, weights(T, penalty)))


T_spin = brentq(lambda T: slope(T, penalty) - 1, 1000, 9000)
for factor, sign in ((0.97, -1), (1.03, 1)):       # d(mu)/d(filling) changes sign
    T = factor * T_spin
    assert sign * (mu_tree(0.505, T) - mu_tree(0.495, T)) > 0
lower = penalty - np.array([0, 0.1, 0.1, 0.1, 0])
T_spin_low = brentq(lambda T: slope(T, lower) - 1, 500, 9000)

# ---- cooling run from a random mixture --------------------------------------------
temps = [5000, 4000, 3400, 3000, 2800, 2600, 2400, 2000, 1600, 1200]
n = big.random_half()
k = big.counts(n)
table = []
log_states = gammaln(2 * N + 1) - 2 * gammaln(N + 1)
for T in temps:
    e, h, o = run(big, n, k, penalty, T, 3500, 1500)
    table.append((T, e, h[1:4].sum(), o))
    assert e < E_slab / N + kB * T * log_states / N     # entropy bound
assert n.sum() == N and np.array_equal(k, big.counts(n))
e_tree = site_probs(x_at(0.5, temps[0], penalty), weights(temps[0], penalty)) @ penalty
assert abs(table[0][1] / e_tree - 1) < 0.02        # closed rings neglected by the tree
assert table[0][3] < 0.03 and table[-1][3] > 0.15
e_random = c4 @ penalty / 16
assert table[-1][1] < 0.3 * e_random

# largest connected pure domains of the final state
i_bond, j_bond = np.repeat(np.arange(big.nA), 4), big.nb.ravel()
largest = {}
for pure in (0, 4):
    link = (k[i_bond] == pure) & (k[j_bond] == pure)
    graph = coo_matrix((np.ones(link.sum()), (i_bond[link], j_bond[link])), (N, N))
    label = connected_components(graph, directed=False)[1]
    largest[pure] = np.bincount(label[k == pure]).max() / N
assert largest[0] > 0.25 and largest[4] > 0.25

# same phase at the two ends of a path of two bonds
ia = np.arange(big.nA)
end_A = big.inv[big.nb[ia, 0] - big.nA, 1]
end_B = big.nb[big.inv[ia, 0], 1]
start, end = np.r_[ia, ia + big.nA], np.r_[end_A, end_B]
same = ((k[start] == 0) | (k[start] == 4)) & (k[end] == k[start])
c_final = np.mean((k > 0) & (k < 4))
assert 1 - same.mean() <= 3 * c_final + 1e-12

# ---- runs started from a slab, two box sizes --------------------------------------
from_slab = {}
for lat in (small, big):
    ns = lat.slab001()
    ks = lat.counts(ns)
    from_slab[lat.L] = run(lat, ns, ks, penalty, T_anneal, 5000, 2000)
e_slabrun, h_slabrun, o_slabrun = from_slab[6]
assert abs(e_slabrun - table[-1][1]) < 0.02        # domain shape may differ
c_small, c_big = from_slab[4][1][1:4].sum(), h_slabrun[1:4].sum()
assert c_small / c_big > 1.15                      # intermediates sit at interfaces

# ---- control: negative penalty for k=2 gives no separation ------------------------
control = np.array([0.0, 0.50, -0.50, 0.25, 0.0])
nc = small.random_half()
kc = small.counts(nc)
e_c, h_c, o_c = run(small, nc, kc, control, 2000.0, 5000, 3000)
assert h_c[2] > 0.7 and o_c < 0.05

# ---- residual solubilities at the anneal temperature ------------------------------
w = weights(T_anneal, penalty)
x_si, x_ox = 1e-6, 1e6
for _ in range(500):
    x_si, x_ox = f_tree(x_si, w), f_tree(x_ox, w)
O_tree, V_tree = x_si ** 2 / (1 + x_si ** 2), 1 / (1 + x_ox ** 2)
O_law = np.exp(-2 * penalty[1] / (kB * T_anneal))
V_law = np.exp(-2 * penalty[3] / (kB * T_anneal))
assert abs(O_tree / O_law - 1) < 0.10              # neighbouring pairs neglected
nf = np.ones(2 * N, int)
kf = big.counts(nf)
vac, c_ox = [], []
for t in range(3500):                              # free oxygen number, mu = 0
    for d in range(4):
        bond, other = 4 * ia + d, big.nb[:, d]
        s = 1 - 2 * nf[bond]
        dE = (penalty[kf[ia] + s] - penalty[kf[ia]]
              + penalty[kf[other] + s] - penalty[kf[other]])
        s = s * (rng.random(big.nA) < np.exp(-np.maximum(dE, 0) / (kB * T_anneal)))
        nf[bond] += s
        kf[ia] += s
        kf[other] += s
    if t >= 500:
        vac.append(1 - nf.mean())
        c_ox.append(np.mean((kf > 0) & (kf < 4)))
V_mc, c_ox = np.mean(vac), np.mean(c_ox)
assert abs(V_mc / V_tree - 1) < 0.06 and abs(V_mc / V_law - 1) < 0.10
areal = (c_big - 0.5 * c_ox) * N / (2 * (L * a / 10) ** 2)

# ---- size of neglected effects (rough inputs) -------------------------------------
barrier, attempt = 2.5, 1e13                       # eV, 1/s
hop = {T: np.exp(barrier / (kB * T)) / attempt for T in (600.0, T_anneal)}
density, molar_mass, bulk_modulus, T_melt = 2.2, 60.08, 40e9, 1690.0
V_si = a ** 3 / 8
V_silica = molar_mass / density / const.N_A * 1e24
gain = e_random - 2 * kB * T_anneal * np.log(2)
strain = np.sqrt(4 * gain * const.e / (bulk_modulus * V_silica * 1e-30))
assert gain > 0

# ---- output -----------------------------------------------------------------------
print("penalties k=1,2,3 (eV):", *penalty[1:4])
print(f"lattice constant {a} angstrom; box edge {L} cells = {L*a/10:.3f} nm")
print(f"Si atoms {N}, bonds {2*N}, oxygens {N}")
print(f"kB*T at {T_anneal:.0f} K: {kB*T_anneal:.4f} eV")
print(f"16-bond cell: zero-energy states {len(zero_states)}, half-filled {half.sum()}")
print(f"  mean energy at {T_enum:.0f} K, enumeration: {E_exact:.4f} eV")
print(f"  mean energy, Monte Carlo: {E_mc:.4f} +- {E_err:.4f} eV")
print(f"(001) slab energy: {E_slab:.2f} eV, per Si {E_slab/N:.4f} eV")
print(f"gamma(001): {gamma001:.4f} eV/angstrom^2 = {gamma001*to_SI:.3f} J/m^2")
print(f"gamma(111): {gamma111:.4f} eV/angstrom^2 = {gamma111*to_SI:.3f} J/m^2")
print(f"random mixture: energy per Si {e_random:.4f} eV, c {c4[1:4].sum()/16:.4f}")
print(f"tree stability limit of uniform monoxide: {T_spin:.0f} K")
print(f"tree energy per Si at {temps[0]} K: {e_tree:.4f} eV")
print("cooling run: T (K), energy per Si (eV), c, order")
for T, e, c, o in table:
    print(f"  {T:5d}  {e:.4f}  {c:.4f}  {o:.4f}")
print(f"order of a sharp slab: {big.order(slab):.4f}")
print(f"final state: largest Si domain {largest[0]:.3f}, silica {largest[4]:.3f} of atoms")
print(f"final c {c_final:.4f}; two-bond path not in one phase {1-same.mean():.4f}")
print(f"  path bound 3c: {3*c_final:.4f}")
for T in (300.0, T_anneal):
    bound = E_slab / N + kB * T * log_states / N
    print(f"entropy bound at {T:.0f} K: energy {bound:.4f} eV, c {bound/penalty[1:4].min():.3f}")
print(f"slab start, {T_anneal:.0f} K: energy per Si {e_slabrun:.4f} eV, order {o_slabrun:.4f}")
print(f"  fractions k=0..4:", *np.round(h_slabrun, 4))
print(f"  c for L=4: {c_small:.4f}, for L=6: {c_big:.4f}, ratio {c_small/c_big:.3f}")
print(f"  partly oxidised Si per interface: {areal:.2f} nm^-2")
print(f"  one (001) atomic plane: {2/(a/10)**2:.2f} nm^-2")
print(f"control, k=2 penalty {control[2]} eV, 2000 K: k=2 fraction {h_c[2]:.4f}, order {o_c:.4f}")
print(f"O on Si bonds, {T_anneal:.0f} K: law {O_law:.3e}, tree {O_tree:.3e}")
print(f"vacancies on silica bonds: law {V_law:.5f}, tree {V_tree:.5f}, MC {V_mc:.5f}")
print(f"  partly oxidised fraction in bulk silica: {c_ox:.4f}")
print(f"rough hop barrier {barrier} eV, attempt rate {attempt:.0e} 1/s")
print(f"  hop time at 600 K {hop[600.0]:.2e} s, at {T_anneal:.0f} K {hop[T_anneal]:.2e} s")
print(f"rough silica density {density} g/cm^3, bulk modulus {bulk_modulus/1e9:.0f} GPa")
print(f"volume per Si: silicon {V_si:.2f}, silica {V_silica:.2f} angstrom^3")
print(f"  volume ratio {V_silica/V_si:.3f}")
print(f"free energy gain over random mixture, {T_anneal:.0f} K: {gain:.4f} eV per Si")
print(f"  unrelaxed volume strain that cancels it: {strain:.3f}")
print(f"stability limit, all penalties 0.1 eV lower: {T_spin_low:.0f} K")
print(f"stability limit / rough Si melting point {T_melt:.0f} K: {T_spin/T_melt:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
penalties k=1,2,3 (eV): 0.5 0.5 0.25
lattice constant 5.43 angstrom; box edge 6 cells = 3.258 nm
Si atoms 1728, bonds 3456, oxygens 1728
kB*T at 1200 K: 0.1034 eV
16-bond cell: zero-energy states 2, half-filled 12870
  mean energy at 4000 K, enumeration: 2.6632 eV
  mean energy, Monte Carlo: 2.6582 +- 0.0098 eV
(001) slab energy: 72.00 eV, per Si 0.0417 eV
gamma(001): 0.0339 eV/angstrom^2 = 0.543 J/m^2
gamma(111): 0.0196 eV/angstrom^2 = 0.314 J/m^2
random mixture: energy per Si 0.3750 eV, c 0.8750
tree stability limit of uniform monoxide: 3161 K
tree energy per Si at 5000 K: 0.2915 eV
cooling run: T (K), energy per Si (eV), c, order
   5000  0.2918  0.7239  0.0032
   4000  0.2646  0.6704  0.0052
   3400  0.2387  0.6179  0.0086
   3000  0.2080  0.5517  0.0259
   2800  0.1834  0.4964  0.0392
   2600  0.1535  0.4281  0.0689
   2400  0.1290  0.3686  0.0960
   2000  0.0926  0.2741  0.1915
   1600  0.0648  0.2009  0.2470
   1200  0.0491  0.1581  0.2674
order of a sharp slab: 0.4076
final state: largest Si domain 0.446, silica 0.389 of atoms
final c 0.1638; two-bond path not in one phase 0.3397
  path bound 3c: 0.4913
entropy bound at 300 K: energy 0.0774 eV, c 0.310
entropy bound at 1200 K: energy 0.1848 eV, c 0.739
slab start, 1200 K: energy per Si 0.0489 eV, order 0.3741
  fractions k=0..4: 0.4479 0.0128 0.0405 0.0888 0.4099
  c for L=4: 0.2042, for L=6: 0.1421, ratio 1.436
  partly oxidised Si per interface: 10.28 nm^-2
  one (001) atomic plane: 6.78 nm^-2
control, k=2 penalty -0.5 eV, 2000 K: k=2 fraction 0.9301, order 0.0003
O on Si bonds, 1200 K: law 6.312e-05, tree 6.652e-05
vacancies on silica bonds: law 0.00794, tree 0.00804, MC 0.00811
  partly oxidised fraction in bulk silica: 0.0318
rough hop barrier 2.5 eV, attempt rate 1e+13 1/s
  hop time at 600 K 9.98e+07 s, at 1200 K 3.16e-03 s
rough silica density 2.2 g/cm^3, bulk modulus 40 GPa
volume per Si: silicon 20.01, silica 45.35 angstrom^3
  volume ratio 2.266
free energy gain over random mixture, 1200 K: 0.2316 eV per Si
  unrelaxed volume strain that cancels it: 0.286
stability limit, all penalties 0.1 eV lower: 2416 K
stability limit / rough Si melting point 1690 K: 1.87
ALL CHECKS PASSED
```
